Saddle lowering at a circular low-barrier patch: disc and dipole

**Problem**

A planar metal contact on n-type semiconductor has the electron barrier Φ everywhere except on a disc of radius R = 10 nm, where the barrier is Φ − D with D = 0.4 eV. The interface field is 5 MV/m (0.05 MV/cm) and pulls electrons away from the metal. An electron leaving through the patch must cross a saddle of the conduction-band edge in front of it.

(a) How far below Φ does the saddle lie if the potential of the disc is used in full?
(b) What does the point-dipole formula give?
(c) Why do the two differ, and does the difference matter at 300 K?

Let z be the distance from the metal, ρ the distance from the patch axis, and F = 0.005 eV/nm the field written as an energy slope. Take the field as uniform near the patch and the barrier step as abrupt. Leave out the image force, the graininess of the doping and mobile charge; their sizes are estimated at the end of the solution.

**Hints**

1. Poisson's equation is linear. Split the band edge into the part for a uniform contact and a part due to the patch, which has no space charge of its own.
2. On the axis, cut the disc into rings.
3. Use the distance s from the axial point to the patch rim as the variable when you look for the top of the barrier.
4. A maximum along the axis need not be the lowest way out. Compare energies on the plane through it.
5. For (b), keep the leading term of the disc potential far from the patch.

**Solution**

*The patch potential.* The band edge is

U = Φ − F z − D w(ρ, z).

Here w obeys Laplace's equation for z > 0, equals 1 on the disc and 0 on the rest of the metal, and vanishes far away. Since w is fixed by boundary values in a uniform medium, the permittivity does not enter it.

The Green function that vanishes on the metal is that of a unit source at r′ minus its mirror image:

G = (1/4π) [1/|r − r′| − 1/|r − r′*|].

Green's identity gives w as the surface integral of the boundary value times ∂G/∂z′ at z′ = 0. The sign is positive because the outward normal points along −z. With d the distance from the surface element to r, source and image each contribute z/(4πd³), so

w = (z/2π) ∫_disc dA′/d³.

On the axis a ring of radius ρ′ has area 2πρ′ dρ′ and d² = ρ′² + z². Hence

w = z ∫₀^R ρ′ dρ′/(ρ′² + z²)^(3/2) = 1 − z/√(z² + R²).

*The top of the barrier on the axis.* Define the lowering profile L = Φ − U. With s = √(z² + R²),

L(z) = F z + D(1 − z/s).

Since ds/dz = z/s, the derivative of z/s is 1/s − z²/s³ = R²/s³, and

L′(z) = F − D R²/s³.

A maximum of U is a minimum of L, so

s³ = D R²/F.

A point at z > 0 needs s > R, which means

g ≡ F R/D < 1.

In that case L′ is negative at z = 0 and changes sign once, because s grows with z. The barrier has a single top.

*Closed form.* Write L = D + F z − D z/s and replace D in the last term by F s³/R²:

L = D + F z − F z s²/R² = D − F z (s² − R²)/R² = D − F z³/R².

Because F/R² = D/s³, this is D[1 − (z/s)³]. Furthermore (z/s)² = 1 − R²/s², and

R²/s² = (R³ F/(D R²))^(2/3) = g^(2/3).

The lowering is therefore

δ_disc = D [1 − (1 − g^(2/3))^(3/2)].

*This point is the pass.* At fixed z the weight 1/d³ decreases with lateral distance. Compare the patch seen from an axial point with the patch seen from a point displaced sideways. Relative to the observer, the second disc is a shifted copy of the first. The area lost by the shift lay within lateral distance R, and the equal area gained lies beyond R. The integral is thus smaller off the axis, and on the plane through the axial maximum U is lowest on the axis. Every path from the metal into the semiconductor crosses this plane, so none has a lower highest point. The axial path attains that bound.

*Numbers for (a).*

D R²/F = 0.4 × 100/0.005 = 8000 nm³, so s = 20 nm

z = √(400 − 100) = 17.32 nm

g = 0.005 × 10/0.4 = 0.125, so g^(2/3) = 0.25

δ_disc = 0.4 × (1 − 0.75^(3/2)) = 0.140 eV

The uniform field supplies 0.0866 eV of this and the patch 0.0536 eV.

*The dipole formula.* At a distance r ≫ R every d is close to r, and the disc area πR² gives

w ≈ R² z/(2r³).

This is the potential of a point dipole normal to the surface. On the axis

L_dip = F z + D R²/(2z²).

Setting F − D R²/z³ = 0 gives z_dip = (D R²/F)^(1/3) = 20 nm. The patch term there is F z_dip/2, because D R² = F z_dip³. Since F z_dip = (F² D R²)^(1/3) = D g^(2/3),

δ_dip = (3/2) F z_dip = (3/2) D g^(2/3).

For (b) this is 1.5 × 0.4 × 0.25 = 0.150 eV, made up of 0.100 eV from the field and 0.050 eV from the patch.

*Why the dipole value is higher.* Put t = R²/z². The axial patch potentials are t/2 for the dipole and 1 − (1 + t)^(−1/2) for the disc. Both vanish at t = 0, but their slopes are 1/2 and (1/2)(1 + t)^(−3/2). The dipole potential is therefore larger at every finite z, L_dip lies above L, and so does its minimum. At z = 17.32 nm the dipole patch term is 0.0667 eV against 0.0536 eV for the disc: the saddle is less than two patch radii away, too close for the leading far term.

With x = g^(2/3), the expansion (1 − x)^(3/2) = 1 − 3x/2 + 3x²/8 + … gives

δ_dip − δ_disc ≈ (3/8) D g^(4/3).

This leading term is 9.4 meV; the full difference is 9.8 meV, or 7% of the disc value. At 300 K, where kT = 25.85 meV, the Boltzmann factor at the saddle is too large by exp(9.81/25.85) = 1.46 if the dipole formula is used. This compares the exponentials at equal effective area. The dipole saddle is also more sharply curved: L″ on the axis is 3F/z_dip = 0.75 meV/nm², against 3F z/s² = 0.65 meV/nm² for the disc. By Laplace's equation the lateral curvature is half as large in each case, and in a harmonic approximation the effective area is inversely proportional to it. The dipole area is then smaller by a factor of 0.87, and the flux is too large by about 1.27 instead of 1.46. This is only a rough guide, because the barrier is not parabolic over the whole area that carries the current: away from the axis the surface that limits the current bends back to the metal outside the rim, where U reaches Φ. Choosing that surface so as to minimize the classical thermal flux across it gives the disc an effective area of about 400 nm², against 2πkT/(L″/2) = 500 nm² in the harmonic approximation, and a dipole-to-disc flux ratio of about 1.3. The difference thus matters for a current calculated to within some tens of per cent, but not for an order of magnitude.

*Beside a real contact.* The surrounding barrier and the doping suit a high-barrier silicide such as PtSi on moderately doped n-type silicon. With a rough relative permittivity of 11.7 and a chosen band bending of 0.65 eV, the field requires about 1.2 × 10¹⁶ donors per cm³ in the depletion approximation, and the surrounding barrier is 0.85 eV at zero bias. The patch deficit of 0.4 eV is a large value chosen for the example, not one measured on such a contact. Of the effects estimated here, the image force changes the depth of the pass below the surrounding barrier top most, although it moves the pass little relative to Φ itself. It adds C/z to L, with C = e²/(16πε). Over the uniform contact, F z + C/z has the minimum 2√(F C) = 24.8 meV. Hence C = 24.8²/(4 × 5) = 30.8 meV nm, and the added lowering at the patch saddle is about C/17.32 nm = 1.8 meV. The surroundings come down much more than the distant saddle. With the falling depletion field also included, the pass lies 114 meV below the actual surrounding barrier top, instead of 140 meV.

Donor positions scatter the result from patch to patch. For independent donors, each with its image in the metal, the variance of the potential energy at a fixed point is N(4C)² ∫(1/r₁ − 1/r₂)² dV, where r₁ and r₂ are the distances to donor and image. For donors at depth z′, the lateral integral is

2π ln[(a + b)²/(4ab)], with a = |z′ − z| and b = z′ + z.

Integrating over z′ gives 2πz(2 − 2 ln 2) from z′ < z and 2πz(2 ln 2) from z′ > z, together 4πz. Thus

σ = 4C √(4πN z) = 6.4 meV

at the saddle, for a uniformly doped half-space. This rms value is raised by rare cases with a donor very near the saddle, so most patches deviate by less. The scatter is comparable with the dipole error, but it is random, whereas the dipole error has a fixed sign.

The other effects are smaller here. In a harmonic approximation to the saddle, with rough silicon masses of 0.19 and 0.98 electron masses, tunnelling and lateral zero-point motion together change the thermal flux by factors of 0.987 and 1.007 for the heavy and the light mass along z. At zero bias the electron density at the patch surface is 6 × 10⁻⁵ of the donor density, so the charge of electrons near the patch is negligible. Holes are more numerous beside the patch, where the band edges lie highest. With a rough gap of 1.1 eV they face a barrier of 1.1 − 0.85 = 0.25 eV, and with a valence-band density of states of order 10¹⁹ per cm³ their density at the metal is roughly 5% of the donor density. It falls off within about kT/F ≈ 5 nm, so their charge per area is only about 0.05 × 5/260, or 0.1%, of that of the donors in the 260 nm wide depletion layer (its width is found in Variation 2). The uniform field is about one sixth of a rough breakdown field of 30 MV/m. The local field right at the patch is much larger: D/R − F corresponds to 35 MV/m at its centre, and at the rim the abrupt step makes the ideal field diverge. These high fields extend over only nanometres, and the patch potential changes by at most 0.4 eV in all, less than the gap, so it cannot by itself give a carrier the energy for impact ionization. The three digits of 0.140 eV thus serve to compare two formulas within the ideal model; they are not a prediction for an individual patch.

**Variation 1: a stronger field**

*At what field does the saddle disappear, and what do the two formulas give there?*

The saddle reaches the metal when s = R, that is g = 1:

F_c = D/R = 0.4/10 eV/nm, or 40 MV/m.

For F ≥ F_c, L′ is positive at every z > 0. The smallest L is then at the metal, and the lowering equals the whole deficit D. The disc formula joins this value continuously, since δ_disc = D at g = 1. The dipole formula gives 3D/2, more than the patch barrier was lowered in the first place. It already exceeds D when g > (2/3)^(3/2).

For the present patch F_c is of the same order as the rough breakdown field used above, so that estimate cannot decide whether breakdown comes first. The field of the problem is one eighth of F_c, and there the saddle is present. At fixed D, a larger patch loses its saddle at a proportionally lower field.

**Variation 2: the field falls with depth**

*How much does the lowering change if the field drops linearly to zero at the depletion edge?*

For uniform doping the slope is F(1 − z/W), and its integral over the depletion width W is the band bending F W/2. Hence W = 2 × 0.65/0.005 = 260 nm. The profile becomes

L_new = L − F z²/(2W).

At the old saddle L′ = 0, so to first order a shift of the saddle does not matter:

Δδ ≈ −F z²/(2W) = −5 × 300/520 = −2.9 meV.

The next correction comes from the shift. The added slope is −F z/W = −0.33 meV/nm. The curvature follows from L′ and D R² = F s³:

L″ = 3D R² z/s⁵ = 3F z/s² = 0.65 meV/nm².

Minimizing a parabola with this extra slope lowers it by a further 0.333²/(2 × 0.65) ≈ 0.085 meV. The sum agrees with the full minimization, −2.98 meV, to about 0.01 meV. The uniform-field assumption therefore costs 2% of the lowering here. To first order the field part F z of the lowering is reduced by the fraction z/(2W), here 3.3%. This fraction grows as the saddle moves out towards the depletion edge; the cost relative to the whole lowering also depends on how much of it the field supplies.

Table of computed values

```
patch radius R = 10.0 nm
barrier deficit D = 0.400 eV
field = 5.0 MV/m = 0.050 MV/cm
field as energy slope F = 0.0050 eV/nm
g = F R/D = 0.1250 (no unit)
g^(2/3) = 0.2500 (no unit)
critical field D/R = 40.0 MV/m
distance s from saddle to patch rim = 20.000 nm
disc: saddle position = 17.321 nm
disc: field part of lowering = 0.0866 eV
disc: patch part of lowering = 0.0536 eV
disc: saddle lowering = 0.1402 eV = 140.2 meV
dipole: saddle position = 20.000 nm
dipole: field part of lowering = 0.1000 eV
dipole: patch part of lowering = 0.0500 eV
dipole: saddle lowering = 0.1500 eV = 150.0 meV
dipole excess = 9.81 meV
dipole excess relative to disc = 7.0 %
leading-order excess = 9.38 meV
dipole patch term at disc saddle = 0.0667 eV
axial curvature of U = -0.6495 meV/nm^2
lateral curvature of U = 0.3248 meV/nm^2
temperature = 300 K, kT = 25.85 meV
Boltzmann factor, dipole over disc = 1.461
relative permittivity (rough) = 11.7
masses (rough) = 0.19 and 0.98 electron masses
band bending (chosen) = 0.65 eV
donor density = 1.243e+16 cm^-3
depletion width = 260.0 nm
band density of states N_c = 2.83e+19 cm^-3
surrounding barrier = 0.850 eV
barrier at saddle, ideal disc = 0.710 eV
electrons/donors at patch surface = 6.3e-05
donor density / N_c = 4.4e-04
lowering with falling field = 137.2 meV
change from falling field = -2.98 meV
image lowering of surroundings = 24.8 meV
image lowering at saddle = 1.77 meV
pass below surroundings, both effects = 114.2 meV
mean donors within z_s of saddle = 0.27
rms donor potential at saddle = 6.4 meV
axial quantum, light mass = 16.1 meV
lateral quantum, light mass = 11.4 meV
quantum flux factor, heavy mass along z = 0.9870
quantum flux factor, light mass along z = 1.0066
breakdown field (rough) = 30 MV/m
field / breakdown field = 0.17
```
